# Setting lead depth and broadening for a defect level in a chain

## What a badly set lead does to a defect level

Take a defect whose level lies 0.0075 eV below the conduction edge of a diatomic chain. Cut the host off five cells from the defect on each side, and the calculation finds no gap state at all. For a deeper level the failure is quieter. Going from two to four cells per side can move the level by 0.0006 eV while the remaining error is 0.0032 eV, so the small change looks like convergence and is not.

When a defect is embedded between semi-infinite leads by the iteration derived below, two settings matter: how far the lead iteration is carried (a number of steps, or a threshold on a residual coupling) and a small imaginary energy, the broadening. This guide derives what each does to a gap level and how to choose it.

## The model and its embedding

Sites A and B alternate, with energies $+D$ and $-D$. Neighbours are joined by a real hopping $t>0$, and one A site, in cell 0, is shifted by $U$. There is one orthogonal orbital per site and one electron. Energies are in eV, the natural unit here, measured from midgap. Cell $n$ holds $A_n$ and, to its right, $B_n$. Away from the defect the amplitudes obey

$$(E-D)A_n=t(B_{n-1}+B_n),\qquad (E+D)B_n=t(A_n+A_{n+1}).\tag{1}$$

Keep cell 0 and eliminate both leads. If $g_R$ is the Green function on the first A site of the isolated right lead, and $g_L$ that on the last B site of the left lead, the two equations left are

$$(E-D-U-t^2g_L)A_0=tB_0,\qquad (E+D-t^2g_R)B_0=tA_0.$$

Eliminating $B_0$ gives $F(E)A_0=0$ with

$$F(E)=E-D-U-t^2g_L-\frac{t^2}{E+D-t^2g_R}.\tag{2}$$

A bound level is a zero of $F$, and $1/F$ is the Green function of the impurity site. The last two terms of (2) have the form $-t^2g$, where $g$ is the end-site Green function of everything on one side of the impurity. Since $g=\sum_j|\phi_j|^2/(E-\varepsilon_j)$ decreases with $E$ between its poles, $F'\ge1$ wherever the arms have no pole.

## What one lead step does

Write the lead as identical cells with block $h$, coupling $\alpha$ to the right and $\beta$ to the left:

$$(E-h)\psi_n=\alpha\psi_{n+1}+\beta\psi_{n-1}.$$

Solve this for odd $n$, with $g=(E-h)^{-1}$, and insert the result into the equations for even $n$:

$$(E-h)\psi_n=\alpha g(\alpha\psi_{n+2}+\beta\psi_n)+\beta g(\alpha\psi_n+\beta\psi_{n-2}).$$

The form is unchanged, with

$$h\to h+\alpha g\beta+\beta g\alpha,\quad \alpha\to\alpha g\alpha,\quad \beta\to\beta g\beta.$$

The end cell of the right lead has a neighbour on its right only, so its block gains $\alpha g\beta$. That of the left lead gains $\beta g\alpha$.

After $m$ steps the end cell is coupled directly to cell number $2^m$ beyond it, and the $2^m-1$ cells between are contained in its block. Stopping there drops the coupling. **A lead stopped after $m$ steps is therefore a finite lead of $N=2^m$ cells.** The step setting is a chain length in logarithmic form.

The inversions are safe at real gap energies. Each inverts an operator belonging to a finite chain of whole cells. If $T$ is the matrix of hoppings from B to A sites,

$$H=\begin{pmatrix}D&T\\T^{T}&-D\end{pmatrix},\qquad H^2=\begin{pmatrix}D^2+TT^{T}&0\\0&D^2+T^{T}T\end{pmatrix}.$$

For whole cells $T$ is square and triangular with $t$ on its diagonal, hence invertible, so every eigenvalue has $|E|>D$. No broadening is needed in the gap. This argument belongs to this chain: a lead whose cut end carries a surface state in the gap does not have this protection.

## The gap level

In the gap put $A_n=(-1)^na_n$ with $a_n\propto e^{\pm qn}$. Eliminating B from (1) gives $(E^2-D^2)A_n=t^2(A_{n-1}+2A_n+A_{n+1})$, hence

$$E^2-D^2=t^2(2-2\cosh q)=-4t^2\sinh^2(q/2).\tag{3}$$

For an infinite right arm $a_1/a_0=e^{-q}$. By (1), $tB_0/A_0=t^2(1-e^{-q})/(E+D)$, which is the last term of (2) without its sign. The left arm is its mirror image about $A_0$ and gives the same. Therefore

$$F=-U+\frac{E^2-D^2-2t^2(1-e^{-q})}{E+D}.$$

With $E^2-D^2=t^2(2-e^q-e^{-q})$ the numerator becomes $t^2(e^{-q}-e^q)$, so

$$F=-U-v,\qquad v(E)=\frac{2t^2\sinh q}{D+E}.\tag{4}$$

Near $E=-D$, $q$ vanishes only as $\sqrt{D+E}$, so $v\to\infty$ and $F\to-\infty$. At $E=D$, $v=0$ and $F=-U$. Since $F$ increases throughout, there is one gap level for every $U<0$ and none for $U>0$.

To find it, square $v=|U|$. From (3), $4t^2\sinh^2(q/2)=D^2-E^2$ and $4t^2\cosh^2(q/2)=W^2-E^2$, where $W^2=D^2+4t^2$. Their product is $4t^4\sinh^2q$. Thus $(D^2-E^2)(W^2-E^2)=U^2(D+E)^2$, and dividing by $D+E$,

$$(D-E)(W^2-E^2)=U^2(D+E).\tag{5}$$

The weight on the impurity site is the residue of $1/F$, namely $Z=1/F'=-1/v'$. Since $v^2=(D-E)(W^2-E^2)/(D+E)$, taking half the logarithmic derivative gives

$$\frac{v'}{v}=-\frac12\left[\frac1{D-E}+\frac1{D+E}\right]-\frac{E}{W^2-E^2},$$

and with $v=|U|$ at the level,

$$Z=\frac1{|U|}\left[\frac{D}{D^2-E^2}+\frac{E}{W^2-E^2}\right]^{-1}.$$

## The error of a finite lead

Consider an arm of $M$ sites beside the impurity, starting with B, and let $\ell=(M+1)/2$. If $M$ is odd the arm ends on B, and the missing next site is an A site with zero amplitude, so $a_n\propto\sinh q(\ell-n)$. If $M$ is even it ends on A, and the missing B site requires by (1) that the neighbouring $a_n$ be equal on its two sides, so $a_n\propto\cosh q(\ell-n)$.

The arm term is $t^2(1-a_1/a_0)/(E+D)$. Its excess over the infinite arm is $t^2(e^{-q}-a_1/a_0)/(E+D)$. For odd $M$, expanding $\sinh q(\ell-1)$ gives

$$e^{-q}-\frac{\sinh q(\ell-1)}{\sinh q\ell}=\frac{\sinh q\,(\cosh q\ell-\sinh q\ell)}{\sinh q\ell}=\frac{2\sinh q}{e^{2q\ell}-1}.$$

For even $M$ the same expansion with $\cosh$ gives $-2\sinh q/(e^{2q\ell}+1)$. The excess is thus $+v/(e^{q(M+1)}-1)$ for a B end and $-v/(e^{q(M+1)}+1)$ for an A end.

With $N$ whole cells on each side of the impurity cell, the right arm has $2N+1$ sites (B end) and the left arm $2N$ (A end). The level condition becomes

$$|U|=v(E)\,[1+s_N],\qquad s_N=\frac1{e^{2q(N+1)}-1}-\frac1{e^{q(2N+1)}+1}.\tag{6}$$

A small excess $vs_N$ moves the zero of $F$ by $vs_N/F'=Z|U|s_N$. For large $qN$,

$$E_N-E\approx-Z|U|(1-e^{-q})\,e^{-q(2N+1)}.\tag{7}$$

The two ends push the level in opposite directions and partly cancel. The truncated level finally approaches from below, so it is not a variational upper bound.

For a level near a band edge $q$ is small, and (7) sets in late. With $x=e^{2qN}\gg1$, (6) then gives $s_N\approx-q/x+2/x^2$. The error changes sign near $x=2/q$ and turns round near $x=4/q$, so (7) needs $x$ well above $4/q$.

The residual coupling follows in the same way. It is the factor that links $tA_1$ to $A_N$ when $B_0=0$. Then $B_n\propto(-1)^n\sinh qn$, and (1) gives

$$|\alpha_m|=\frac{t\sinh q}{\sinh qN-\sinh q(N-1)}=\frac{t\cosh(q/2)}{\cosh q(N-\frac12)},\quad N=2^m.\tag{8}$$

It falls as $e^{-qN}$, while the level error falls as $e^{-2qN}$. Once (7) holds, the error is therefore proportional to the square of the coupling, and a threshold on the coupling is much stricter than it looks.

## Shallow and very deep levels

For small $|U|$ set $E=D-\delta$. Equation (5) reduces to $4t^2\delta\approx2DU^2$, and (3) to $t^2q^2\approx2D\delta$, so

$$\delta\approx\frac{DU^2}{2t^2},\qquad q\approx\frac{D|U|}{t^2}.$$

For an error that is a fixed fraction of the depth, the required lead length grows as $1/|U|$, apart from a logarithm. A finite lead can also lose the level. As $E\to D$, $v\approx t^2q/D$ and $s_N\approx1/[2q(N+1)]$, so $v(1+s_N)\to t^2/[2D(N+1)]$. A gap level exists only if

$$N+1>\frac{t^2}{2D|U|}.\tag{9}$$

For $U\to-\infty$, (5) gives $D+E\approx8Dt^2/U^2$: the level approaches the valence edge without crossing it. Then $q\approx4D/|U|$ is small again. By (3) the decay is fastest at midgap, so levels near either edge need the longest leads.

## Worked example

Take $D=1.5$, $t=2$ and $U=-1$ eV. Then $W^2=2.25+16=18.25$ eV², and (5) reads $(1.5-E)(18.25-E^2)=1.5+E$. Its roots are $-4.328$, $1.3284$ and $4.5$ eV. The middle one is the gap level, at 1.3284 eV (0.04882 hartree), 0.1716 eV below the conduction edge. The shallow-level formula gives $1.5/8=0.1875$ eV, which is 9% too deep. The lowest root is a second bound state, below the valence band. The highest arises from squaring and is no state for $U<0$.

From (3), $4t^2\sinh^2(q/2)=2.25-1.7647=0.4853$ eV², so $q=0.3466$ and $e^{-q}=0.7071$. The impurity-site weight is $Z=0.3153$.

| $m$ | $N$ | error (eV) | formula (7) (eV) | coupling (eV) |
|---|---|---|---|---|
| 0 | 1 | $+3.2\times10^{-2}$ | $-3.3\times10^{-2}$ | 2.0 |
| 1 | 2 | $-2.6\times10^{-3}$ | $-1.6\times10^{-2}$ | 1.8 |
| 2 | 4 | $-3.2\times10^{-3}$ | $-4.1\times10^{-3}$ | 1.1 |
| 3 | 8 | $-2.5\times10^{-4}$ | $-2.6\times10^{-4}$ | 0.30 |
| 4 | 16 | $-1.0\times10^{-6}$ | $-1.0\times10^{-6}$ | 0.019 |
| 5 | 32 | $-1.5\times10^{-11}$ | $-1.5\times10^{-11}$ | $7.4\times10^{-5}$ |

Errors are relative to the infinite chain. Diagonalising the truncated chain and stopping the decimation after $m$ steps gave the same level within $10^{-15}$ eV at all six sizes.

The first rows disagree with (7) because the exponentials are not yet small, and (6) explains them. With $e^{2q}=2$, $s_1=1/3-1/3.83=+0.072$ and $s_2=1/7-1/6.66=-0.007$. The error changes sign between one and two cells, which makes $N=2$ accidentally good and $N=4$ slightly worse. This is the false convergence described at the start.

For an error below $10^{-6}$ eV the chain needs 16 cells per side, or four steps. The coupling is then still 0.019 eV. Driving it below $10^{-15}$ eV takes seven steps.

With $U=-0.2$ eV and $D$ and $t$ held fixed, the depth is 0.0075 eV and $q=0.0747$. Condition (9) requires $N+1>4/0.6=6.67$, so the gap level first appears at $N=6$. An error of $10^{-6}$ eV needs 47 cells, or six steps.

## The broadening

In the gap the broadening can be zero, and the level is best found as a root of $F$. With a broadening $\eta$, the impurity-site density near the level is $Z\eta/\{\pi[(E'-E)^2+\eta^2]\}$ at energy $E'$. An energy grid coarser than $\eta$ can miss this peak.

Inside a band the waves do not decay and $\eta$ must supply the decay. A wave of velocity $w=|dE/dk|$ per cell falls as $e^{-\eta N/w}$. From $E^2=D^2+2t^2(1+\cos k)$, $w=t^2|\sin k|/|E|$. At the band centre, $E=2.886$ eV, this is 1.35 eV. Reducing the coupling from about 2 to $10^{-15}$ eV with $\eta=10^{-5}$ eV takes $N\approx35\times1.35/10^{-5}\approx4.7\times10^6$ cells, or $\log_2N\approx22.2$. The iteration took 23 steps. Here decimation has its large advantage: 23 steps stand for millions of cells, whereas for the gap level a modest chain also serves.

The whole spectrum gives a check on the embedding. The weights on the impurity site are 0.3153 in the gap level, 0.1133 in the lower bound state and 0.5714 in the bands, which add to 1.000003 at this broadening.

## Choosing the settings

Formulas (3), (7) and (9), used below, belong to the chain above with one shifted A site. Another lead or defect needs its own decay constant and end correction.

1. Estimate $q$ from (3) with a trial level, and $N$ from (7). If $e^{2qN}$ is not well above $4/q$, formula (7) does not yet hold: increase $N$ until it is. Use at least $\log_2N$ steps, rounded up.
2. If the program asks for a coupling threshold, remember that, once (7) holds, the level error goes as its square. Extra steps are cheap, so a strict threshold costs little in the gap.
3. In a truncated chain, check (9) first for a shallow level. Then compare at least three sizes, all with $e^{2qN}$ well above $4/q$ and spaced by about $1/q$ cells or more. At smaller sizes the error can change sign or turn round, and small differences mislead.
4. Use zero broadening for the gap root. Inside a band, away from its edges, halving $\eta$ costs about one more step.

## Beside a real semiconductor

The 3 eV gap is roughly that of wide-gap SiC, where nitrogen donors lie very roughly 0.1 eV below the conduction band. The model's 0.17 eV is of that order because $U$ was chosen so, and it is not a prediction for SiC. One assumption that matters is dimension, together with the shape of the band edge. Near the conduction edge the chain has $E\approx D+t^2\kappa^2/(2D)$, with $\kappa=k-\pi$. A one-band cubic lattice with the same curvature has hopping $t^2/(2D)=1.333$ eV, and a one-site shift binds there only beyond $|U|=2\times1.333/0.5055=5.28$ eV. In that lattice the present $U=-1$ eV would bind nothing. This rests on a band edge at a single point in k space; a three-dimensional lattice whose edge is spread over a surface in k space can still bind a weak shift. A real shallow donor is held mainly by its Coulomb tail. Adding such a tail to the chain, with rough values of 0.19 nm site spacing and relative permittivity 10 and with $U$ held fixed, deepens the level from 0.17 to 0.36 eV. The bulk permittivity is used here even at the nearest site, where it is doubtful, so the figure shows only the rough size of the effect. The part of the tail that affects the level must then lie inside the embedded region, and no lead setting can replace it.

Other changes, made one at a time, are smaller. Weakening the two impurity bonds by 10% gives a depth of 0.23 eV, and a second-neighbour hopping of $+0.1$ eV gives 0.16 eV; the direction of this last change depends on the sign of the hopping. For an assumed on-site repulsion of 1 eV, a second electron costs an extra 0.166 eV to first order, nearly the whole depth. First order keeps the orbital fixed and overestimates this cost. Letting the two electrons spread over the gap and conduction states, with the valence states frozen, lowers it to about 0.12 eV and leaves the second electron bound by about 0.05 eV rather than 0.005 eV. Either way it lies much closer to the band edge, so the one-electron level is not the energy at which a second electron enters. At 300 K the depth is 6.6 times the thermal energy. All these shifts far exceed the $10^{-6}$ eV lead error: beyond about four steps, the uncertainty of this example lies in the model. The full figures for the one-electron changes and the first-order repulsion are in the numerical output.

## Numbers as computed

```
Inputs: D = 1.5 eV, t = 2.0 eV, U = -1.0 eV
Gap 2D = 3.000 eV; outer band edge W = 4.272002 eV
Gap level E = 1.3284271247 eV = 0.04881880 hartree
Depth below conduction edge = 0.171573 eV
Weak-binding estimate of depth = 0.187500 eV
Cubic roots (eV): -4.328427 1.328427 4.500000
Clean G0 at gap level = -1.000000 1/eV
Decay q = 0.346574 per cell; exp(-q) = 0.707107
Amplitude decay length = 2.8854 cells = 1.096 nm
Impurity-site weight of gap state Z = 0.315301
Weight of state below valence band = 0.113270
Continuum weight = 0.571432; total = 1.000003
Truncation prefactor C = 0.315301 eV
m | cells N per side | E_N (eV) | error (eV) | predicted (eV) | coupling (eV)
0 | 1 | 1.3599537834 | 3.153e-02 | -3.265e-02 | 2.000e+00
1 | 2 | 1.3258191278 | -2.608e-03 | -1.633e-02 | 1.784e+00
2 | 4 | 1.3252413518 | -3.186e-03 | -4.081e-03 | 1.109e+00
3 | 8 | 1.3281762244 | -2.509e-04 | -2.551e-04 | 3.001e-01
4 | 16 | 1.3284261284 | -9.963e-07 | -9.964e-07 | 1.886e-02
5 | 32 | 1.3284271247 | -1.521e-11 | -1.520e-11 | 7.368e-05
Largest stopped-decimation minus chain level = 6.7e-16 eV
One short arm: sites M | shift (eV) | predicted (eV)
20 | -2.1685e-04 | -2.1773e-04
21 | 1.5442e-04 | 1.5396e-04
30 | -6.8026e-06 | -6.8039e-06
31 | 4.8118e-06 | 4.8111e-06
Steps to coupling < 1e-15 eV at gap level: 7
Steps at mid-band, broadening 1e-05 eV: 23
For 1e-6 eV, U = -1.0 eV: 16 cells per side, 4 steps
For 1e-6 eV, U = -0.2 eV: 47 cells per side, 6 steps
U = -0.2 eV: level 1.49252912 eV, depth 0.007471 eV, q = 0.074744
U = -0.2 eV: N+1 must exceed 6.6667; first N with gap state = 6
Rough inputs: site spacing 0.19 nm, permittivity 10.0
Coulomb tail on nearest site = -0.7579 eV
Depth with Coulomb tail = 0.3639 eV (change on doubling chain -4.4e-16 eV)
Depth with impurity bonds at 0.9 t = 0.2317 eV
Depth with second-neighbour hopping 0.1 eV = 0.1564 eV
Second-electron repulsion, on-site 1.0 eV: 0.1662 eV
Thermal energy at 300 K = 0.02585 eV; depth/kT = 6.64
Cubic lattice: hopping 1.3333 eV, integral 0.50546, threshold |U| = 5.276 eV
```
